# Pilling-Bedworth ratio of copper and cuprous oxide, and the film stress

## Question

I am trying to work out the Pilling-Bedworth ratio for copper oxidising to cuprous oxide, Cu₂O, and I am stuck in two places.

I have molar masses of 63.546 g/mol for Cu and 15.999 g/mol for O, and densities of 8.96 g/cm³ for copper and 6.10 g/cm³ for Cu₂O. I divided the molar volume of the oxide by the molar volume of the metal and got 3.31. That would mean the oxide takes up more than three times the space of the copper it came from, which seems too much.

My second problem is the interpretation. I understand that a ratio above one is supposed to mean a compressed film. But how compressed? If I turn the volume change into a strain and multiply by an elastic modulus, I get a stress of many gigapascals, and I don't see how a thin oxide could survive that. Is the stress real, or am I misusing the ratio?

## Answer

Your first number has a missing factor of two. Your second, a stress of many gigapascals, is the right order of magnitude for a situation that a copper oxide film is not in. The ratio has to be put right first, because the strain depends on it.

### The ratio compares equal amounts of copper

The Pilling-Bedworth ratio $R$ is the volume of oxide formed divided by the volume of metal consumed in forming it. The reaction is

$$
2\,\mathrm{Cu}+\tfrac12\,\mathrm{O_2}\rightarrow \mathrm{Cu_2O}.
$$

One mole of oxide uses two moles of copper. You compared one mole of oxide with one mole of copper, which is only half of the metal that went into it.

For a general oxide with $n$ metal atoms per formula unit, let $M$ be a molar mass and $\rho$ a density, with subscripts "ox" and "m" for oxide and metal. A mole of substance has volume $M/\rho$, so

$$
R=\frac{M_\mathrm{ox}/\rho_\mathrm{ox}}{n\,M_\mathrm{m}/\rho_\mathrm{m}}
=\frac{M_\mathrm{ox}\,\rho_\mathrm{m}}{n\,M_\mathrm{m}\,\rho_\mathrm{ox}} .
$$

The volume of the oxygen gas does not enter, because the comparison is between the two solids. Both are taken to be dense, without pores.

For Cu₂O, $n=2$ and

$$
M_\mathrm{ox}=2(63.546)+15.999=143.091\ \mathrm{g/mol}.
$$

The two volumes are

$$
\frac{143.091}{6.10}=23.458\ \mathrm{cm^3},\qquad
2\times\frac{63.546}{8.96}=14.184\ \mathrm{cm^3},
$$

and therefore

$$
R=\frac{23.458}{14.184}=1.654 .
$$

The oxide fills about 65 % more volume than the copper it replaces.

The crystal structures give the same ratio without using any density. Copper has a face-centred cubic cell of edge 0.3615 nm containing four atoms. Cuprous oxide has a cubic cell of edge 0.4270 nm, which also contains four copper atoms, together with two oxygen atoms. The volume per copper atom is a quarter of the cell volume in each case, so the factors of four cancel:

$$
R=\left(\frac{0.4270}{0.3615}\right)^3=1.648 .
$$

This differs from the first value by about 0.35 %. The cells imply densities of 8.935 g/cm³ for copper and 6.104 g/cm³ for the oxide, slightly different from the values you used, and that accounts for the gap. For practical purposes $R\approx1.65$.

### What the ratio says about thickness

Suppose a thickness $h_\mathrm{m}$ of copper is consumed over an area $A$, all of that copper stays in the film, and the film covers the same area with no stored elastic strain. The oxide volume is then $R$ times the metal volume:

$$
A h_\mathrm{ox}=R\,A h_\mathrm{m}
\quad\Longrightarrow\quad h_\mathrm{ox}=R\,h_\mathrm{m}.
$$

Consuming 100 nm of copper gives 165.4 nm of oxide. If the film stays in contact with the retreating metal, its lower face lies 100 nm below the original surface. Its upper face has then risen by

$$
(R-1)h_\mathrm{m}=65.4\ \mathrm{nm}.
$$

Here the whole volume increase has gone into thickness, and there is no growth stress at all, although $R$ is well above one. The ratio by itself therefore cannot determine the stress. One also has to know how the extra volume is accommodated.

In wet corrosion some of the copper may dissolve instead of joining the film. If a fraction $q$ is lost, the thickness becomes $h_\mathrm{ox}=(1-q)R\,h_\mathrm{m}$. The film is thinner than the metal consumed once $(1-q)R<1$, that is, for $q>1-1/R\approx0.40$. The ratio $R$ has not changed, since it belongs to the two solids, but the thickness no longer follows from it alone.

### Where the gigapascals come from

Now take the opposite extreme. Let the oxide form in place of the metal, try to expand equally in all three directions, and be held laterally to the metal's original dimensions. Nothing creeps, slips or cracks.

A cube of metal with side $L$ has volume $L^3$. The oxide made from it has volume $RL^3$, so its free side is

$$
L_0=R^{1/3}L=1.1826\,L .
$$

The free linear expansion is 18.26 %. The elastic strain $\varepsilon$ must be measured from the oxide's own stress-free size $L_0$, because that is the state in which its bonds are relaxed. Pressing it back to $L$ gives

$$
\varepsilon=\frac{L-L_0}{L_0}=R^{-1/3}-1=-0.1544 .
$$

With tension counted as positive, the minus sign means compression. The magnitude is 15.44 % and not 18.26 % because the same change of length is divided by the larger, free length.

The stress follows from Hooke's law. Treat the oxide as isotropic, with Young's modulus $E$ and Poisson's ratio $\nu$. Let $x$ and $y$ lie in the film and $z$ point out of it. The two in-plane stresses are equal, $\sigma_{xx}=\sigma_{yy}=\sigma$, and the outer surface is free, so $\sigma_{zz}=0$. Then

$$
\varepsilon=\frac{1}{E}\left(\sigma_{xx}-\nu\sigma_{yy}-\nu\sigma_{zz}\right)
=\frac{(1-\nu)\sigma}{E},
$$

which gives

$$
\sigma=\frac{E}{1-\nu}\,\varepsilon .
$$

The factor $1/(1-\nu)$ appears because the film is squeezed along both in-plane directions, and each squeeze tries to widen it along the other.

Rough values for Cu₂O are $E=30$ GPa and $\nu=0.45$. The biaxial modulus is $30/0.55=54.5$ GPa, and

$$
\sigma=54.5\ \mathrm{GPa}\times(-0.1544)=-8.42\ \mathrm{GPa}.
$$

This is the kind of number you found. Multiplying a misfit strain by a modulus is the right way to treat full confinement, but the result shows that the assumptions behind it cannot hold.

First, the stress is 0.28 of Young's modulus. A rough scale for the strength of even a defect-free solid is $E/10$, here 3.0 GPa, and the estimate is nearly three times that. The film should yield, crack or detach before reaching it.

Second, a strain of 15 % is outside the range of linear elasticity. The normal strain shows this as well. From Hooke's law with $\sigma_{zz}=0$,

$$
\varepsilon_{zz}=-\frac{2\nu\sigma}{E}=-\frac{2\nu}{1-\nu}\,\varepsilon=+0.253 .
$$

The film would bulge outward by 25 %. Its thickness would be

$$
100\ \mathrm{nm}\times1.1826\times1.253=148\ \mathrm{nm},
$$

less than the unstrained 165.4 nm because the oxide has also been compressed in volume. These figures indicate the size of the effect and no more.

So a compression of the order of 10 GPa is a scale for what complete lateral confinement would demand. It is not a prediction of the film stress.

### The sign, and two limits

The formula $\varepsilon=R^{-1/3}-1$ gives the sign directly. For $R=1$ there is no misfit. For $R>1$ the confined oxide is in compression, and for $R<1$ it is in tension.

Magnesium supplies a case on the other side. With molar masses of 24.305 g/mol for Mg and 40.304 g/mol for MgO, densities of 1.74 and 3.58 g/cm³, and $n=1$,

$$
R=\frac{40.304\times1.74}{24.305\times3.58}=0.806 .
$$

An MgO film made in place and held to the metal's footprint would have to be stretched.

For a small volume change, write $R=1+\delta$ with $|\delta|\ll1$. Then $(1+\delta)^{-1/3}\approx1-\delta/3$, so

$$
\varepsilon\approx-\frac{\delta}{3},\qquad
\sigma\approx-\frac{E\,\delta}{3(1-\nu)} .
$$

A third of the volume misfit appears along each direction. For copper $\delta=0.654$ is not small: this approximation would give −22 % instead of −15 %, so the cube root should be kept.

### Why the copper film can avoid most of this stress

Cuprous oxide grows mainly by copper moving outward through the film, by way of vacant copper sites. The copper meets oxygen near the outer surface, and new oxide forms there. Nothing presses down on that surface, so added volume can become added thickness, as in the stress-free case above.

Outward growth has its own requirement. The metal retreats as copper leaves, and the film must follow it down to stay attached. If the film did not follow at all, and all new oxide were added on top, the outer surface would rise by the full 165.4 nm and a gap of 100 nm would open underneath. A real film may lie between this and perfect contact. The ratio does not say where.

A simple way to express the partial confinement is to let a fraction $f$ of the lateral misfit strain remain as elastic strain:

$$
\sigma_\mathrm{growth}=f\,\frac{E}{1-\nu}\left(R^{-1/3}-1\right).
$$

If $f=0.01$, the stress is −84 MPa, which is a far more bearable load than −8.42 GPa. I chose the 1 % to show the scale. The value of $f$ depends on where the oxide forms and on how it relaxes, and it must come from a measurement or a growth model. It cannot be obtained from molar masses and densities.

The same caution applies to protection. In the picture of in-place conversion, $R>1$ means there is enough oxide to cover the metal without being stretched. That does not make the film protective: ions may still pass through it, it may dissolve, or compression may make it buckle and flake. Nor does $R<1$ rule out a continuous film by volume alone, since oxide added at the outer surface could cover the same area with a smaller thickness.

### Comparison with a heated copper plate

Take a copper plate 1 mm thick, oxidised at 200 °C until 100 nm of metal is consumed, and then cooled to 20 °C. This is a plausible setting for a thin Cu₂O film, though oxidation in air can also produce CuO, which has a different ratio. The elastic and thermal constants here are rough. The most uncertain assumption is full lateral confinement: the growth stress is proportional to $f$, which the ratio leaves unknown, so it may be smaller than the confined estimate by a large factor. The other corrections can be sized for the same plate.

**Density.** An oxide density of 6.0 g/cm³ instead of 6.10 raises $R$ from 1.654 to 1.681, or 1.7 %. If the lower density is due to pores, the film's outer volume is larger, but the crystal between the pores has the same misfit as before. A density measured on a porous film should therefore not be used to find the elastic strain.

**Temperature during growth.** Take expansion coefficients of 17 ppm/K for copper and 2 ppm/K for the oxide. Both solids expand on heating, the copper more, so $R$ falls slightly, to 1.640 at 200 °C. This is a change of about 0.8 %.

**Cooling.** This correction is of a different kind, because it adds a stress of its own instead of altering $R$. Suppose the film is free of stress at 200 °C and stays attached. On cooling by $\Delta T=180$ K, the copper wants to shrink more than the oxide and drags it inward. To first order in the expansion coefficients $\alpha$, the elastic strain in the film is

$$
\varepsilon_\mathrm{th}=-(\alpha_\mathrm{Cu}-\alpha_\mathrm{ox})\Delta T
=-(15\times10^{-6})(180)=-0.27\ \% .
$$

Multiplying by the biaxial modulus gives −147 MPa. This compression has nothing to do with the Pilling-Bedworth ratio, yet it exceeds the −84 MPa from a 1 % retained misfit. A compressive stress measured at room temperature is therefore not, by itself, evidence of a growth stress.

**Crystal direction.** Cu₂O is elastically anisotropic. With rough cubic constants $C_{11}=121$, $C_{12}=105$ and $C_{44}=12.1$ GPa, consider a film whose normal is a cube axis, written (001). The free surface requires

$$
0=\sigma_{zz}=2C_{12}\varepsilon+C_{11}\varepsilon_{zz}
\quad\Longrightarrow\quad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon .
$$

Putting this into $\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_{zz}$ gives

$$
\frac{\sigma}{\varepsilon}=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=43.8\ \mathrm{GPa}.
$$

For a film whose normal is the cube diagonal, (111), a numerical solution with the same free-surface condition gives 63.3 GPa. At the same fully confined strain the stresses are −6.76 and −9.78 GPa. The orientation changes the number appreciably, but does not rescue the assumption of full confinement.

**Large strain.** The logarithmic strain, $\ln(L/L_0)=-\tfrac13\ln R$, is −16.77 %, compared with −15.44 % for the ordinary measure. The two would agree for a small strain. Their difference, about 9 % of the ordinary value, is another sign that the stress should not be read to three figures.

**Elastic give of the plate.** I treated the copper as rigid. If the plate is oxidised on one face only and held flat, the forces in film and plate must balance. With the unstrained film thickness, which is enough for an estimate, the stress in a plate of thickness $h_\mathrm{p}$ is

$$
\sigma_\mathrm{p}=-\sigma\,\frac{h_\mathrm{ox}}{h_\mathrm{p}}
=8.42\ \mathrm{GPa}\times\frac{165.4\ \mathrm{nm}}{1\ \mathrm{mm}}
=1.39\ \mathrm{MPa}.
$$

With rough copper values of 130 GPa for Young's modulus and 0.34 for Poisson's ratio, the plate's elastic give lowers the film stress by 0.0046 %. With equal films on both faces, the plate stress and this loss would both roughly double, and the loss would still be negligible. A stretching substrate is thus not what relieves the film here. On a copper foil or thin layer of thickness comparable to the oxide, this argument would fail.

For your exercise, then, the ratio is $R\approx1.65$, and its mechanical meaning is a tendency towards compression if the oxide is laterally confined. The confined stress, of the order of 10 GPa, is worth calculating because it shows that most of the misfit must be accommodated in some other way. The numerical output below lists the main values used here.

## Computed values

```
Molar mass Cu: 63.546 g/mol
Molar mass O: 15.999 g/mol
Molar mass Cu2O: 143.091 g/mol
Density Cu: 8.96 g/cm3
Density Cu2O: 6.10 g/cm3
Molar volume Cu: 7.092 cm3/mol
Volume of 2 mol Cu: 14.184 cm3
Molar volume Cu2O: 23.458 cm3/mol
Pilling-Bedworth ratio R: 1.654
R if n = 2 is forgotten: 3.308
Cell edge Cu: 0.3615 nm
Cell edge Cu2O: 0.4270 nm
R from crystal cells: 1.648
Cell density Cu: 8.935 g/cm3
Cell density Cu2O: 6.104 g/cm3
R for Mg to MgO, densities: 0.806
R for Mg to MgO, cells: 0.804
Copper consumed: 100 nm
Oxide thickness, no stored strain: 165.4 nm
Rise of outer surface: 65.4 nm
Free linear expansion: 18.26 %
Fully constrained elastic strain: -15.44 %
Oxide Young's modulus, rough: 30 GPa
Oxide Poisson's ratio, rough: 0.45
Biaxial modulus E/(1-nu): 54.5 GPa
Fully constrained stress: -8.42 GPa
Ideal-strength scale E/10: 3.0 GPa
Size of stress over E: 0.28
Retained misfit, chosen: 1 %
Stress at that retained misfit: -84 MPa
Normal strain, constrained film: 25.3 %
Thickness, constrained film: 148 nm
R with oxide density 6.0 g/cm3: 1.681
Growth temperature: 200 deg C
Room temperature: 20 deg C
Expansion coefficient Cu, rough: 17 ppm/K
Expansion coefficient Cu2O, rough: 2 ppm/K
R at growth temperature: 1.640
Thermal strain after cooling: -0.27 %
Thermal stress after cooling: -147 MPa
Cu2O C11, C12, C44, rough: 121, 105, 12.1 GPa
Biaxial modulus, (001) film: 43.8 GPa
Biaxial modulus, (111) film: 63.3 GPa
Constrained stress, (001) film: -6.76 GPa
Constrained stress, (111) film: -9.78 GPa
Logarithmic constrained strain: -16.77 %
Plate thickness: 1 mm
Cu Young's modulus, rough: 130 GPa
Cu Poisson's ratio, rough: 0.34
Balancing stress in flat plate: 1.39 MPa
Film stress lost to plate: 0.0046 %
```
